# Dirac-Fock radial equations with exchange sources: variation of constants and Lagrange multipliers: test program

```python
"""Dirac-Fock radial equations with exchange sources, solved by variation of constants.

Result under test: the bounded solution of (h + U - eps) phi = S is
  phi = -(1/(c W)) [u0 int_r^inf uinf.S + uinf int_0^r u0.S],
with u0 regular at the nucleus, uinf decaying, W = P0 Qinf - Q0 Pinf.
The norm fixes eps. Orthogonality fixes one multiplier per pair of shells, and
the condition q1 eps12 = q2 eps21 (q = occupation) supplies the other.
Case: 1s2 2s ion with Z = 39, point nucleus, Coulomb repulsion only.
Rydberg units: bohr, e^2 = 2, 2m = 1, c = 2/alpha, rest energy removed.
Orbitals are arrays (2, elements, nodes) holding P and Q.
Y_ab(r) is the repulsion potential of the density phi_a.phi_b.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import fine_structure, physical_constants
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln

Z, kappa = 39, -1
c = 2.0 / fine_structure
zeta = Z * fine_structure
gam = np.sqrt(kappa**2 - zeta**2)
ry_ev = physical_constants["Rydberg constant times hc in eV"][0]

# Spectral elements: integration and differentiation matrices on Lobatto nodes
m = 14
t = -np.cos(np.pi * np.arange(m) / (m - 1))
vand = leg.legvander(t, m)
anti = np.empty((m, m))
anti[:, 0] = t + 1
for k in range(1, m):
    anti[:, k] = (vand[:, k + 1] - vand[:, k - 1]) / (2 * k + 1)
vinv = np.linalg.inv(vand[:, :m])
J = anti @ vinv
dvand = np.array([leg.legval(t, leg.legder(np.eye(m)[k])) * np.ones(m)
                  for k in range(m)]).T
D = dvand @ vinv

edges = [1e-7]
while edges[-1] < 2.0:
    edges.append(edges[-1] + min(0.5 * edges[-1], 0.04))
edges = np.array(edges)
half = np.diff(edges)[:, None] / 2
r = (edges[:-1, None] + edges[1:, None]) / 2 + half * t
ne = len(half)
weight = half * J[-1]
v_nuc = -2.0 * Z / r


def dot(a, b):
    return float(np.sum(weight * (a[0] * b[0] + a[1] * b[1])))


def integral_from_zero(f):
    part = half * (f @ J.T)
    before = np.concatenate(([0.0], np.cumsum(part[:-1, -1])))
    return part + before[:, None]


def integral_to_infinity(f):
    rest = half * (f @ (J[-1] - J).T)
    later = np.cumsum(rest[::-1, 0])[::-1]
    after = np.concatenate((later[1:], [0.0]))
    return rest + after[:, None]


def repulsion(a, b):
    rho = a[0] * b[0] + a[1] * b[1]
    return 2 * (integral_from_zero(rho) / r + integral_to_infinity(rho / r))


def hamiltonian(o):
    dP, dQ = (o[0] @ D.T) / half, (o[1] @ D.T) / half
    return np.array([v_nuc * o[0] + c * (-dQ + kappa * o[1] / r),
                     c * (dP + kappa * o[0] / r) + (v_nuc - c**2) * o[1]])


def homogeneous(v, eps):
    """Regular and decaying solutions and their Wronskian on the grid."""
    A = np.empty((ne, m, 2, 2))
    A[..., 0, 0] = -kappa / r
    A[..., 0, 1] = (eps - v + c**2) / c
    A[..., 1, 0] = -(eps - v) / c
    A[..., 1, 1] = kappa / r
    big = -np.einsum("e,ij,ejab->eiajb", half[:, 0], J, A)
    big = big.reshape(ne, 2 * m, 2 * m) + np.eye(2 * m)
    rhs = np.array(np.broadcast_to(np.tile(np.eye(2), (m, 1)), (ne, 2 * m, 2)))
    prop = np.linalg.solve(big, rhs).reshape(ne, m, 2, 2)
    u0, ui = np.empty((2, ne, m)), np.empty((2, ne, m))
    y = np.array([1.0, (gam + kappa) / zeta])
    for e in range(ne):
        vals = prop[e] @ y
        u0[:, e] = vals.T
        y = vals[-1]
    decay = np.sqrt(-eps * (c**2 + eps)) / c
    y = np.array([1.0, -decay * c / (c**2 + eps)])
    for e in range(ne - 1, -1, -1):
        y = np.linalg.solve(prop[e, -1], y)
        ui[:, e] = (prop[e] @ y).T
    return u0, ui, u0[0] * ui[1] - u0[1] * ui[0]


def green(hom, S):
    u0, ui, w = hom
    inner = integral_from_zero(u0[0] * S[0] + u0[1] * S[1])
    outer = integral_to_infinity(ui[0] * S[0] + ui[1] * S[1])
    return -(u0 * outer + ui * inner) / (c * w[0, 0])


def orbital_at(eps, v, X, partner, lam=None):
    """Orbital, multiplier, norm and d(norm)/d(eps); lam=None: orthogonality."""
    hom = homogeneous(v, eps)
    gx, gb = green(hom, X), green(hom, partner)
    pgb = dot(partner, gb)
    mult = -dot(partner, gx) / pgb if lam is None else lam
    phi = gx + mult * gb
    slope = green(hom, phi)
    if lam is None:
        slope = slope - gb * dot(partner, slope) / pgb
    return phi, mult, dot(phi, phi), 2 * dot(phi, slope)


def solve_orbital(v, X, partner, eps, old, lam=None, trace=None):
    """Newton iteration on the signed inverse norm, target value 1."""
    for _ in range(40):
        phi, mult, norm, dnorm = orbital_at(eps, v, X, partner, lam)
        if trace is not None:
            trace.append((eps, norm))
        sign = np.sign(dot(phi, old))
        inv = sign / np.sqrt(norm)
        step = (1 - inv) / (-sign * dnorm / (2 * norm**1.5))
        if abs(step) < 1e-8:
            return phi, eps, mult
        eps += step
    raise RuntimeError("norm condition not reached")


def scf(o1, o2, e1, e2, symmetric, cycles):
    l21, history = 0.0, []
    for _ in range(cycles):
        y11, y22, y12 = repulsion(o1, o1), repulsion(o2, o2), repulsion(o1, o2)
        given = 0.5 * l21 if symmetric else None
        o1, e1, l12 = solve_orbital(v_nuc + y11 + y22, 0.5 * y12 * o2,
                                    o2, e1, o1, given)
        y11, y12 = repulsion(o1, o1), repulsion(o1, o2)
        o2, e2, l21 = solve_orbital(v_nuc + 2 * y11, y12 * o1, o1, e2, o2)
        history.append(l21)
    return o1, o2, e1, e2, l12, l21, history


def analyse(o1, o2, e1, e2, l12, l21):
    """Energy from its definition, residuals of both equations, virial defect."""
    y11, y22, y12 = repulsion(o1, o1), repulsion(o2, o2), repulsion(o1, o2)
    h1, h2 = hamiltonian(o1), hamiltonian(o2)
    I1, I2 = dot(o1, h1), dot(o2, h2)
    F11, F12, G12 = dot(o1, y11 * o1), dot(o2, y11 * o2), dot(o1, y12 * o2)
    E = 2 * I1 + I2 + F11 + 2 * F12 - G12
    res1 = h1 + (y11 + y22 - e1) * o1 - 0.5 * y12 * o2 - l12 * o2
    res2 = h2 + (2 * y11 - e2) * o2 - y12 * o1 - l21 * o1
    small = 2 * np.sum(weight * o1[1]**2) + np.sum(weight * o2[1]**2)
    return dict(E=E, I1=I1, I2=I2, F11=F11, F12=F12, G12=G12,
                res=max(np.sqrt(dot(res1, res1)), np.sqrt(dot(res2, res2))),
                virial=E + c**2 * small, cross=dot(o1, y22 * o2),
                small=small)


def inverse_iteration(v, shift):
    hom = homogeneous(v, shift)
    phi = np.array([r * np.exp(-Z * r / 2), 0 * r])
    for _ in range(30):
        phi = phi / np.sqrt(dot(phi, phi))
        image = green(hom, phi)
        energy = shift + 1 / dot(phi, image)
        phi = image
    phi = phi / np.sqrt(dot(phi, phi))
    return energy, phi * np.sign(phi[0, 0, 0])


# Bare nucleus: Green solution against the closed Dirac-Coulomb levels
bare, closed = [], []
for n in (1, 2):
    energy, phi = inverse_iteration(v_nuc, -Z**2 / n**2)
    bare.append((energy, phi))
    closed.append(c**2 / 2 * (1 / np.sqrt(1 + (zeta / (n - 1 + gam))**2) - 1))
    assert abs(energy - closed[-1]) < 1e-5

# Self-consistent solution with the symmetric multiplier condition
o1 = bare[0][1]
y11 = repulsion(o1, o1)
e2_local, o2 = inverse_iteration(v_nuc + 2 * y11, -(Z - 2)**2 / 4)
o2 = o2 - o1 * dot(o1, o2)
o2 = o2 / np.sqrt(dot(o2, o2))
g_start = dot(o1, repulsion(o1, o2) * o2)
e1_start = bare[0][0] + dot(o1, (y11 + repulsion(o2, o2)) * o1) - g_start / 2
o1, o2, e1, e2, l12, l21, hist = scf(o1, o2, e1_start, e2_local - g_start,
                                     True, 36)
A = analyse(o1, o2, e1, e2, l12, l21)
contraction = (hist[10] - hist[9]) / (hist[9] - hist[8])
assert abs(dot(o1, o1) - 1) < 1e-7 and abs(dot(o2, o2) - 1) < 1e-7
assert abs(dot(o1, o2)) < 1e-8
assert A["res"] < 1e-4
assert abs(l21 + A["cross"]) < 1e-5
assert abs(A["virial"]) < 1e-4
assert abs(A["E"] - 0.5 * (2 * (A["I1"] + e1) + A["I2"] + e2)) < 1e-4
assert abs(contraction - 0.5) < 0.05

# Wronskian constancy and slope of the norm at the 2s equation
y11, y12 = repulsion(o1, o1), repulsion(o1, o2)
v2, X2 = v_nuc + 2 * y11, y12 * o1
w = homogeneous(v2, e2)[2]
w_spread = np.max(np.abs(w / w[0, 0] - 1))
assert w_spread < 1e-7
d = 1e-3
slope = orbital_at(e2 + 0.5, v2, X2, o1)[3]
slope_fd = (orbital_at(e2 + 0.5 + d, v2, X2, o1)[2]
            - orbital_at(e2 + 0.5 - d, v2, X2, o1)[2]) / (2 * d)
assert abs(slope / slope_fd - 1) < 1e-5
trace = []
solve_orbital(v2, X2, o1, e2 + 1.0, o2, trace=trace)
free2, e2_free, _ = solve_orbital(v2, X2, o1, e2, o2, lam=0.0)
overlap_free = dot(o1, free2)
assert abs(overlap_free) > 1e-5

# Independent road: matrix self-consistency in a Laguerre basis
nb, lam_b = 16, 30.0
B, dB = [], []
for i in range(nb):
    pre = np.exp(0.5 * (gammaln(i + 1) + (2 * gam + 1) * np.log(2 * lam_b)
                        - gammaln(i + 2 * gam + 1)) - lam_b * r) * r**gam
    L = eval_genlaguerre(i, 2 * gam, 2 * lam_b * r)
    dL = -eval_genlaguerre(i - 1, 2 * gam + 1, 2 * lam_b * r) if i else 0 * r
    B.append((pre * L).ravel())
    dB.append((pre * ((gam / r - lam_b) * L + 2 * lam_b * dL)).ravel())
B, dB = np.array(B), np.array(dB)
wf, rf = weight.ravel(), r.ravel()


def local_matrix(v):
    return (B * (wf * v.ravel())) @ B.T


def project(o):
    return np.concatenate((B @ (wf * o[0].ravel()), B @ (wf * o[1].ravel())))


def expand(vec):
    return np.array([(vec[:nb] @ B).reshape(ne, m), (vec[nb:] @ B).reshape(ne, m)])


ov, pot, zero = local_matrix(np.ones_like(r)), local_matrix(v_nuc), np.zeros((nb, nb))
kin = c * (B * wf) @ (dB + kappa * B / rf).T
H0 = np.block([[pot, kin.T], [kin, pot - c**2 * ov]])
levels, C = eigh(H0, np.block([[ov, zero], [zero, ov]]))
for _ in range(40):
    i1 = int(np.argmax(levels > -c**2 / 2))
    i2 = i1 + 1
    a, b = expand(C[:, i1]), expand(C[:, i2])
    ya, yb, yab = repulsion(a, a), repulsion(b, b), repulsion(a, b)
    direct = local_matrix(2 * ya)
    M = C.T @ (H0 + np.block([[direct, zero], [zero, direct]])) @ C
    f1 = C.T @ (H0 @ C[:, i1] + project((ya + yb) * a - 0.5 * yab * b))
    f2 = C.T @ (H0 @ C[:, i2] + project(2 * ya * b - yab * a))
    E_ref = 0.5 * (2 * (C[:, i1] @ H0 @ C[:, i1] + f1[i1])
                   + C[:, i2] @ H0 @ C[:, i2] + f2[i2])
    phase = np.sign(dot(a, o1) * dot(b, o2))
    ref = (f1[i1], f2[i2], phase * f1[i2], phase * f2[i1])
    M[i1, :] = M[:, i1] = f1
    M[i2, :] = M[:, i2] = f2
    M[i1, i2] = M[i2, i1] = 2 * f1[i2] - f2[i1]
    levels, U = eigh((M + M.T) / 2)
    C = C @ U
assert abs(E_ref - A["E"]) < 1e-4          # basis truncation sets the tolerance
assert abs(ref[0] - e1) < 1e-4 and abs(ref[1] - e2) < 1e-4
assert abs(ref[2] - l12) < 1e-3 and abs(ref[3] - l21) < 1e-3

# Both multipliers from orthogonality alone: orthonormal but not stationary
theta = 0.02
s1 = np.cos(theta) * o1 + np.sin(theta) * o2
s2 = np.cos(theta) * o2 - np.sin(theta) * o1
f = scf(s1, s2, e1, e2, False, 25)
false = analyse(*f[:6])
assert abs(dot(f[0], f[1])) < 1e-7 and false["res"] < 1e-3
assert abs(dot(f[0], f[0]) - 1) < 1e-6 and abs(dot(f[1], f[1]) - 1) < 1e-6
assert false["E"] - A["E"] > 0.1
assert abs(2 * f[4] - f[5]) > 1 and abs(false["virial"]) > 1

print(f"nuclear charge Z = {Z}, electrons = 3, kappa = {kappa}")
print(f"speed of light c = {c:.6f} (Rydberg units)")
print(f"exponent gamma = {gam:.8f}")
print(f"grid: {ne} elements x {m} nodes, r = {edges[0]:.1e} to {edges[-1]:.3f} bohr")
for n in (1, 2):
    print(f"bare {n}s: Green {bare[n-1][0]:.6f}, closed form {closed[n-1]:.6f} Ry")
print(f"largest relative Wronskian variation = {w_spread:.1e}")
print(f"norm slope at eps2+0.5 Ry: formula {slope:.6f}, differences {slope_fd:.6f} 1/Ry")
print("Newton trace for 2s, started 1 Ry above the solution:")
for k, (eps, norm) in enumerate(trace):
    print(f"  step {k}: eps = {eps:.8f} Ry, norm = {norm:.8f}")
print(f"eps1 (1s) = {e1:.6f} Ry")
print(f"eps2 (2s) = {e2:.6f} Ry")
print(f"eps12 (in 1s equation) = {l12:.6f} Ry")
print(f"eps21 (in 2s equation) = {l21:.6f} Ry")
print(f"-<1|Y22|2> = {-A['cross']:.6f} Ry")
print(f"ratio of successive changes in eps21 = {contraction:.4f}")
print(f"one-electron I1 = {A['I1']:.6f} Ry, I2 = {A['I2']:.6f} Ry")
print(f"F11 = {A['F11']:.6f} Ry, F12 = {A['F12']:.6f} Ry, G12 = {A['G12']:.6f} Ry")
print(f"total energy E = {A['E']:.6f} Ry = {A['E'] * ry_ev:.2f} eV")
print(f"sum of q * small-component norm = {A['small']:.8f}")
print(f"virial defect E + c^2 sum = {A['virial']:.1e} Ry")
print(f"largest equation residual (L2 norm) = {A['res']:.1e} Ry")
print(f"overlap <1|2> = {dot(o1, o2):.1e}")
print(f"matrix method: E = {E_ref:.6f} Ry")
print(f"matrix method: eps1 = {ref[0]:.6f} Ry, eps2 = {ref[1]:.6f} Ry")
print(f"matrix method: eps12 = {ref[2]:.6f} Ry, eps21 = {ref[3]:.6f} Ry")
print(f"2s equation without multiplier: <1|2> = {overlap_free:.3e}")
print(f"2s equation without multiplier: eps2 = {e2_free:.6f} Ry")
print(f"false solution: starting rotation = {theta} rad")
print(f"false solution: E - E(true) = {false['E'] - A['E']:.6f} Ry")
print(f"false solution: eps12 = {f[4]:.4f} Ry, eps21 = {f[5]:.4f} Ry")
print(f"false solution: overlap = {dot(f[0], f[1]):.1e}, residual = {false['res']:.1e} Ry")
print(f"false solution: virial defect = {false['virial']:.4f} Ry")
print("all good")
```

Running it gives:

```
nuclear charge Z = 39, electrons = 3, kappa = -1
speed of light c = 274.071998 (Rydberg units)
exponent gamma = 0.95864732
grid: 82 elements x 14 nodes, r = 1.0e-07 to 2.017 bohr
bare 1s: Green -1553.112684, closed form -1553.112684 Ry
bare 2s: Green -390.306235, closed form -390.306235 Ry
largest relative Wronskian variation = 3.2e-14
norm slope at eps2+0.5 Ry: formula 3.222237, differences 3.222242 1/Ry
Newton trace for 2s, started 1 Ry above the solution:
  step 0: eps = -357.64325221 Ry, norm = 5.62834938
  step 1: eps = -358.64323030 Ry, norm = 1.00002536
  step 2: eps = -358.64325222 Ry, norm = 1.00000000
eps1 (1s) = -1487.620918 Ry
eps2 (2s) = -358.643252 Ry
eps12 (in 1s equation) = -0.342005 Ry
eps21 (in 2s equation) = -0.684010 Ry
-<1|Y22|2> = -0.684010 Ry
ratio of successive changes in eps21 = 0.5209
one-electron I1 = -1552.980407 Ry, I2 = -389.800234 Ry
F11 = 49.780998 Ry, F12 = 16.451213 Ry, G12 = 1.745444 Ry
total energy E = -3414.823067 Ry = -46461.03 eV
sum of q * small-component norm = 0.04546099
virial defect E + c^2 sum = -2.9e-08 Ry
largest equation residual (L2 norm) = 1.1e-07 Ry
overlap <1|2> = 2.8e-18
matrix method: E = -3414.823067 Ry
matrix method: eps1 = -1487.620917 Ry, eps2 = -358.643252 Ry
matrix method: eps12 = -0.342005 Ry, eps21 = -0.684010 Ry
2s equation without multiplier: <1|2> = -6.247e-04
2s equation without multiplier: eps2 = -358.647252 Ry
false solution: starting rotation = 0.02 rad
false solution: E - E(true) = 0.449972 Ry
false solution: eps12 = 22.2327 Ry, eps21 = 21.9698 Ry
false solution: overlap = -1.0e-17, residual = 2.3e-07 Ry
false solution: virial defect = 24.5110 Ry
all good
```
